# The BRST charge and cohomology of the free photon field, part 3

The BRST charge $Q$ of the free photon field is Hermitian with $Q^2=0$. A state is closed if $Q|\psi\rangle=0$, exact if $|\psi\rangle=Q|\chi\rangle$. For one particle at $\mathbf k\neq0$ the cohomology $\ker Q/\operatorname{im}Q$ is spanned by the transverse $a_1^\dagger|0\rangle,a_2^\dagger|0\rangle$. Other particle numbers remain.

Hartree atomic units are used: speed of light $c_0=1/\alpha$, $x^0=c_0t$, metric $\mathrm{diag}(+,-,-,-)$, dot for $\partial_0$, energy $c_0H$, periodic volume $V$. With gauge parameter $\xi$, Nakanishi-Lautrup field $B$ and odd Hermitian ghosts $c,\bar c$,

$$\mathcal L=-\tfrac14F_{\mu\nu}F^{\mu\nu}-\partial^\mu B\,A_\mu+\tfrac{\xi}{2}B^2-i\,\partial^\mu\bar c\,\partial_\mu c .\tag{2}$$

A current adds $-g\,j^\mu A_\mu$, $g=\sqrt{4\pi\alpha}$; with Dirac matter $Q$ stays conserved. The BRST operation is

$$sA_\mu=\partial_\mu c,\qquad s\bar c=iB,\qquad sc=0,\qquad sB=0,\tag{3}$$

and, with $\mathcal G=\partial\cdot A+\xi B/2$, the terms added to Maxwell's are, up to a divergence,

$$-i\,s(\bar c\,\mathcal G)=-i\,(iB\,\mathcal G-\bar c\,\Box c)=B\,\partial\cdot A+\tfrac\xi2B^2+i\bar c\,\Box c .\tag{5}$$

Field equations, Noether current and charge:

$$\partial_\mu F^{\mu\nu}=\partial^\nu B,\qquad \partial\cdot A=-\xi B,\qquad \Box c=\Box\bar c=0 .\tag{6}$$

$$J_N^\mu=B\,\partial^\mu c-c\,\partial^\mu B-\partial_\nu(F^{\mu\nu}c).\tag{9}$$

$$Q=\int d^3x\,\big(B\,\dot c-c\,\dot B\big).\tag{10}$$

With $\pi^j=F_{0j}$,

$$[A_j(\mathbf x),\pi^l(\mathbf y)]=i\delta_{jl}\,\delta^3(\mathbf x-\mathbf y),\qquad [A_0(\mathbf x),B(\mathbf y)]=i\,\delta^3(\mathbf x-\mathbf y),\tag{12}$$

$$\mathcal H=\tfrac12\pi^j\pi^j+\pi^j\partial_jA_0+\tfrac14F_{jl}F_{jl}-\partial_jB\,A_j-\tfrac\xi2B^2-i\dot{\bar c}\,\dot c-i\,\partial_j\bar c\,\partial_jc .\tag{13}$$

$$\dot B=\partial_j\pi^j ,\tag{14}$$

$$\{\bar c(\mathbf x),\dot c(\mathbf y)\}=\delta^3(\mathbf x-\mathbf y),\qquad\{c(\mathbf x),\dot{\bar c}(\mathbf y)\}=-\delta^3(\mathbf x-\mathbf y).\tag{15}$$

Modes, with $\kappa=|\mathbf k|=\omega/c_0$, $\mathbf n=\mathbf k/\kappa$, transverse unit vectors $\boldsymbol\epsilon_\lambda$, $\varrho=\frac{1-\xi}4$, $\sigma=\frac{1+\xi}4$:

$$k^\mu=\kappa(1,\mathbf n),\qquad\bar k^\mu=\kappa(1,-\mathbf n),\qquad\epsilon^{\mu}_\lambda=(0,\boldsymbol\epsilon_\lambda),\qquad u=e^{-ik\cdot x},\qquad N=(2\kappa V)^{-1/2},\tag{18}$$

$$B=\sum_{\mathbf k}N\kappa\,(b\,u+b^\dagger u^*),\qquad c=\sum_{\mathbf k}N(c_{\mathbf k}u+c^\dagger_{\mathbf k}u^*),\qquad\bar c=\sum_{\mathbf k}N(\bar c_{\mathbf k}u+\bar c^{\,\dagger}_{\mathbf k}u^*).\tag{19}$$

$$A_\mu=\sum_{\mathbf k}N\Big\{\sum_\lambda\epsilon_{\lambda\mu}a_\lambda u+(\tilde a+\varrho b)\frac{\partial_\mu u}{\kappa}-\frac i2\frac{\bar k_\mu}{\kappa}\,b\,u+\frac i2(1-\xi)\,b\,\partial_\mu(x^0u)+\text{h.c.}\Big\}.\tag{20}$$

$$[a_\lambda,a^\dagger_{\lambda'}]=\delta_{\lambda\lambda'},\qquad[\tilde a,b^\dagger]=[b,\tilde a^\dagger]=-1,\qquad\{c,\bar c^{\,\dagger}\}=i,\qquad\{\bar c,c^\dagger\}=-i .\tag{24}$$

$$Q=i\sum_{\mathbf k}\kappa\,(c^\dagger b-b^\dagger c).\tag{25}$$

$$[H,\tilde a]=-\kappa\tilde a+\eta\kappa\,b,\qquad\eta=\frac{1-\xi}2,\qquad[H,z]=-\kappa z\quad\text{for }z=a_\lambda,b,c,\bar c .\tag{26}$$

$$H=\sum_{\mathbf k}\kappa\Big[\sum_\lambda a_\lambda^\dagger a_\lambda-\tilde a^\dagger b-b^\dagger\tilde a+\eta\,b^\dagger b+i\,(c^\dagger\bar c-\bar c^{\,\dagger}c)\Big].\tag{27}$$

$$H\,\tilde a^\dagger|0\rangle=\kappa\,\tilde a^\dagger|0\rangle-\eta\kappa\,b^\dagger|0\rangle ,\tag{28}$$

$$Q\,\tilde a^\dagger|0\rangle=i\kappa\,c^\dagger[b,\tilde a^\dagger]|0\rangle=-i\kappa\,c^\dagger|0\rangle,\qquad Q\,\bar c^{\,\dagger}|0\rangle=-i\kappa\,b^\dagger\{c,\bar c^{\,\dagger}\}|0\rangle=\kappa\,b^\dagger|0\rangle,\tag{30}$$

Hats denote $\hat\phi(\mathbf k)=V^{-1/2}\int d^3x\,e^{-i\mathbf k\cdot\mathbf x}\phi$. At $\xi=1$ the plane-wave coefficients $\alpha_\mu$ of $A_\mu$ obey

$$[\alpha_\mu,\alpha_\nu^\dagger]=\sum_\lambda\epsilon_{\lambda\mu}\epsilon_{\lambda\nu}-\frac{k_\mu\bar k_\nu+\bar k_\mu k_\nu}{2\kappa^2}=-g_{\mu\nu},\tag{34}$$

### All particle numbers

The pairing (30) extends to the whole Fock space. For one $\mathbf k$ define the odd operator $K=-(\bar c^{\,\dagger}\tilde a+\tilde a^\dagger\bar c)/\kappa$. Its first half has two anticommutators with the terms of $Q$. In the first, $\{c^\dagger b,\bar c^{\,\dagger}\tilde a\}=b\tilde a\,\{c^\dagger,\bar c^{\,\dagger}\}=0$, since $b$ and $\tilde a$ commute. In the second, $\tilde ab^\dagger=b^\dagger\tilde a-1$:

$$\{b^\dagger c,\bar c^{\,\dagger}\tilde a\}=b^\dagger\tilde a\,c\bar c^{\,\dagger}+\tilde ab^\dagger\,\bar c^{\,\dagger}c=b^\dagger\tilde a\,\{c,\bar c^{\,\dagger}\}-\bar c^{\,\dagger}c=ib^\dagger\tilde a-\bar c^{\,\dagger}c .$$

Multiplying by $(-i\kappa)(-1/\kappa)=i$ gives $-b^\dagger\tilde a-i\bar c^{\,\dagger}c$. The second half of $K$ is the conjugate of the first and $Q$ is Hermitian, so it contributes the conjugate expression. Terms of $Q$ with a different wave vector anticommute with $K$. Summing $K$ over $\mathbf k$,

$$\{Q,K\}=N_u\equiv\sum_{\mathbf k}\big[-\tilde a^\dagger b-b^\dagger\tilde a+i(c^\dagger\bar c-\bar c^{\,\dagger}c)\big].\tag{35}$$

The operator $N_u$ counts the quanta of the four unphysical kinds, because $[N_u,z^\dagger]=z^\dagger$ for each: $-\tilde a^\dagger[b,\tilde a^\dagger]=\tilde a^\dagger$, $-b^\dagger[\tilde a,b^\dagger]=b^\dagger$, $ic^\dagger\{\bar c,c^\dagger\}=c^\dagger$ and $-i\bar c^{\,\dagger}\{c,\bar c^{\,\dagger}\}=\bar c^{\,\dagger}$. It commutes with $Q$, since $[Q,\{Q,K\}]=Q^2K-KQ^2=0$. A closed state therefore splits into closed components $|\psi_m\rangle$ with $N_u=m$. For $m>0$, $m|\psi_m\rangle=(QK+KQ)|\psi_m\rangle=Q\,K|\psi_m\rangle$, so the component is exact. The component $m=0$ is made from $a^\dagger_\lambda$ alone. It is closed, and it cannot be exact unless it is zero, for if $|\psi_0\rangle=Q|\chi\rangle$ then the $N_u=0$ part of this equation reads $|\psi_0\rangle=Q|\chi_0\rangle=0$. The full cohomology is the Fock space of transverse photons. With $n$ quanta in one $\mathbf k$ its dimension is $n+1$, the number of ways to share $n$ bosons between two modes.

The same algebra gives $\{Q,\bar c^{\,\dagger}b\}=-i\kappa\,b^\dagger b\,\{c,\bar c^{\,\dagger}\}=\kappa\,b^\dagger b$, as $b$ and $b^\dagger$ commute. Then (27) becomes

$$H=\sum_{\mathbf k}\kappa\sum_\lambda a^\dagger_\lambda a_\lambda+\Big\{Q,\sum_{\mathbf k}\big(\kappa K_{\mathbf k}+\eta\,\bar c^{\,\dagger}b\big)\Big\}.\tag{36}$$

An operator $\{Q,X\}$ has zero matrix elements between closed states, because each of its two terms has $Q$ acting directly on the bra or the ket. The whole unphysical part of $H$, including its $\xi$ dependence, is of this kind, which is the operator form of (5).

### Where the result does not apply

The wave vector $\mathbf k=0$ is excluded. The normalization $N$ and the operator $K$ are singular there, and the constant modes are not oscillators. At $\mathbf k=0$ equation (14) gives $\hat{\dot B}=0$, the contribution to the charge is $\hat B\hat{\dot c}$ alone, all three components $\hat A_j(0)$ commute with $Q$, and the constant ghost $\hat c(0)$, which corresponds to a global phase transformation, is not $s$ of any component of $A_\mu$. The pairing (30) fails, and "transverse" has no meaning.

In infinite volume the statement holds for each $\mathbf k\neq0$ separately. A wave packet $\int d^3k\,f(\mathbf k)\,b^\dagger|0\rangle$ is $Q$ of the packet of $\bar c^{\,\dagger}$ with profile $f/\kappa$, which is square integrable when $\int d^3k\,|f|^2/\kappa^2$ is finite, as it is for any square-integrable $f$ bounded near the origin. Packets more singular than that are limits of exact states and remain orthogonal to all closed states.

With matter present, the one-electron and one-positron in and out states are also closed and not exact; the count of two refers to the photon-ghost sector. Finally, a current that is not conserved can take a state out of the physical space, as the next subsection shows to first order.

### Tree-level emission by a conserved current

To first order in $g$, a c-number transition current $j^\mu(x)$ that is switched off in the far past and future produces the state $-ig\int d^4x\,j^\mu A_\mu|0\rangle$, in which the conjugate terms of (20) act. The second and fourth terms of (20) are gradients $\partial_\mu\Phi$, with $\Phi\propto u^*$ or $x^0u^*$, and $\int d^4x\,j^\mu\partial_\mu\Phi=-\int d^4x\,(\partial\cdot j)\,\Phi=0$ for a conserved current; the switching removes the boundary terms even for the secular function. All dependence on $\xi$ sits in these two terms. With $J^\mu=\int d^4x\,j^\mu e^{ik\cdot x}$ the component at $\mathbf k$ is

$$|\psi_{\mathbf k}\rangle=-igN\Big[\sum_\lambda(\epsilon_\lambda\cdot J)\,a_\lambda^\dagger+\frac i{2\kappa}(\bar k\cdot J)\,b^\dagger\Big]|0\rangle .\tag{37}$$

It has no $\tilde a^\dagger$ component and is closed. If the current were not conserved, the coefficient of $\tilde a^\dagger$ would be $i\,k\cdot J/\kappa$, the state would leave $\ker Q$, and its norm could be negative: at $\xi=1$ it is proportional to $-J^*\!\cdot J$ by (34), which is negative for a source with only a time component.

Take a point dipole with polarization density $\mathbf P=\mathbf d\,\delta^3(\mathbf x)f(x^0)e^{-i\kappa_0x^0}$, where $\mathbf d$ is the real transition dipole, $\kappa_0=\omega/c_0$, and $f$ is a slow switching function. The current $j^0=-\nabla\cdot\mathbf P$, $\mathbf j=\partial_0\mathbf P$ is conserved identically. Moving the derivatives onto $e^{ik\cdot x}=e^{i\kappa x^0-i\mathbf k\cdot\mathbf x}$ gives

$$J^0=-i\kappa\,(\mathbf n\cdot\mathbf d)\,\mathcal F,\qquad\mathbf J=-i\kappa\,\mathbf d\,\mathcal F,\qquad\mathcal F=\int dx^0f\,e^{i(\kappa-\kappa_0)x^0}.$$

Then $\epsilon_\lambda\cdot J=-\boldsymbol\epsilon_\lambda\cdot\mathbf J=i\kappa\,\boldsymbol\epsilon_\lambda\cdot\mathbf d\,\mathcal F$ and $\bar k\cdot J=\kappa(J^0+\mathbf n\cdot\mathbf J)=-2i\kappa^2\,\mathbf n\cdot\mathbf d\,\mathcal F$, so

$$|\psi_{\mathbf k}\rangle=-igN\kappa\mathcal F\,|v\rangle,\qquad|v\rangle=\Big[i\sum_\lambda(\boldsymbol\epsilon_\lambda\cdot\mathbf d)\,a^\dagger_\lambda+(\mathbf n\cdot\mathbf d)\,b^\dagger\Big]|0\rangle,\qquad\langle v|v\rangle=d^2-(\mathbf n\cdot\mathbf d)^2 .\tag{38}$$

The probability is $\sum_{\mathbf k}g^2\kappa^2|\mathcal F|^2\langle v|v\rangle/(2\kappa V)$. Replace the sum by $V\int\kappa^2d\kappa\,d\Omega/(2\pi)^3$. For $f=1$ over a long interval $c_0t$ of $x^0$, $|\mathcal F|^2\to2\pi c_0t\,\delta(\kappa-\kappa_0)$. The probability per solid angle is then $g^2\kappa_0^3c_0t\,\langle v|v\rangle/8\pi^2$, and $g^2c_0=4\pi\alpha c_0=4\pi$. With $\theta$ now the angle between $\mathbf n$ and $\mathbf d$, so that $\langle v|v\rangle=d^2\sin^2\theta$, and $\int d\Omega\,\sin^2\theta=8\pi/3$,

$$\frac{d\Gamma}{d\Omega}=\frac{\kappa_0^3}{2\pi}\,d^2\sin^2\theta,\qquad\Gamma=\frac43\kappa_0^3d^2=\frac{4\omega^3d^2}{3c_0^3},\tag{39}$$

which is the electric-dipole emission rate in atomic units, obtained here in an arbitrary covariant gauge.

### Worked example

The chosen inputs are roughly those of the caesium resonance line: $\omega=0.0535$ hartree, a dipole $d=3.20\ e\,$bohr along $z$, the direction $\mathbf n=(2,1,2)/3$, and $\xi=3$. In other units $\omega=0.0535\times27.211386=1.45581$ eV and $d=3.20\times0.529177=1.69337\ e\,$Å. The wave number is

$$\kappa=\frac{0.0535}{137.035999}=3.904084\times10^{-4}\ \text{bohr}^{-1}=7.377649\times10^{-4}\ \text{Å}^{-1},$$

and the wavelength $2\pi/\kappa$ is $16093.88$ bohr or $8516.51$ Å, far larger than the dipole length, so the point-dipole form is adequate.

For $\xi=3$ the constants in the mode functions are $\varrho=(1-3)/4=-0.5$, $\sigma=(1+3)/4=1$ and $\eta=(1-3)/2=-1$. Equation (30) reads $Q\tilde a^\dagger|0\rangle=-3.90408\times10^{-4}\,i\;c^\dagger|0\rangle$ and $Q\bar c^{\,\dagger}|0\rangle=3.90408\times10^{-4}\,b^\dagger|0\rangle$ in inverse bohr. The off-diagonal element of the energy $c_0H$ in (28) is $-\eta\omega=+0.0535$ hartree, or $1.45581$ eV. Its size refers to the normalization of $b$ chosen in (19): the rescaling $b\to\lambda b$, $\tilde a\to\tilde a/\lambda$ with real $\lambda$ keeps (24) and divides it by $\lambda^2$. It has no effect on the cohomology. The Gram eigenvalues are $-1,-1,1,1,1,1$. On the six states $Q$ has rank 2. The kernel has dimension equal to the total minus the rank and the image has dimension equal to the rank, so the cohomology has dimension $6-2\times2=2$. For two and three quanta the computed dimensions and ranks give $19-2\times8=3$ and $44-2\times20=4$, in agreement with $n+1$.

The polarization vectors are the spherical unit vectors $\boldsymbol\epsilon_1=\hat\theta=(0.596285,\,0.298142,\,-0.745356)$ and $\boldsymbol\epsilon_2=\hat\varphi=(-0.447214,\,0.894427,\,0)$. The components of $|v\rangle$ in (38), in $e\,$bohr, are $i\times3.20\times(-0.745356)=-2.38514\,i$ on $a_1^\dagger$, zero on $a_2^\dagger$, zero on $\tilde a^\dagger$, and $3.20\times0.666667=2.13333$ on $b^\dagger$. The norm is

$$\langle v|v\rangle=2.38514^2=10.24\,(1-0.666667^2)=5.6889\ (e\,\text{bohr})^2 .$$

In the normalization (19) the coefficient of $b^\dagger$ is nearly as large as the transverse one, yet it contributes nothing, because that state is null and orthogonal to the rest. Adding its square as if it were a probability would, in this normalization, give $d^2=10.24$ in every direction, replace $8\pi/3$ by $4\pi$, and overstate the total rate by a factor $3/2$.

With $\kappa^3=5.950553\times10^{-11}$ bohr$^{-3}$,

$$\frac{d\Gamma}{d\Omega}=\frac{5.950553\times10^{-11}\times5.688889}{2\pi}=5.387719\times10^{-11}\ \text{a.u./sr},$$

and division by the atomic unit of time, $2.418884\times10^{-17}$ s, gives $2.227357\times10^6$ s$^{-1}$sr$^{-1}$. The angular integral of the norm is $(8\pi/3)\times10.24=85.786423\ (e\,\text{bohr})^2$ sr, so

$$\Gamma=\frac{5.950553\times10^{-11}\times85.786423}{2\pi}=8.124488\times10^{-10}\ \text{a.u.}=3.358775\times10^7\ \text{s}^{-1}.$$

The width is $8.124488\times10^{-10}\times27.211386=2.210786\times10^{-8}$ eV and the lifetime $1/\Gamma$ is $29.77$ ns. The real caesium level lives roughly 30 ns; since the dipole was chosen to be typical of that line, the agreement indicates the scale and is not a prediction.

### What the numerical check tests

The numerical check starts from (2) with generic functions and verifies symbolically $s^2=0$, $s\mathcal L=0$, the identity (5), the failure of off-shell nilpotency without $B$, the equations for $A_\mu$, $B$ and $c$ in (6), the relation (9) between the two currents, and that (20) solves the field equations for symbolic $\xi$. It then writes (10), (12), (13) and (15) as matrices in Fourier space and obtains from them the brackets (24), the evolution (26), the Hamiltonian (27) and the charge (25), for $\xi=0,1,3$ and two wave vectors. The cohomology is computed a second time without the mode functions of (20): the annihilation operators of the fields $A_\mu$ and $B$ are taken as the left null space of $(M+i\kappa)^2$, where $M$ is the matrix of Hamilton's equations, and the dimensions of kernel and image, the signatures and the helicities are found in that numerically generated basis, completed by the plane-wave ghost modes of (19). Fock matrices up to three quanta test $Q^2=0$, $[Q,H]=0$, (35), (36) and the dimension $n+1$. For the emission the mode functions are propagated with the matrix exponential of $M$ and integrated in time against a Gaussian-switched dipole; the components agree with (38) for all three values of $\xi$, and an angular quadrature of the norm, multiplied by the prefactor $\kappa_0^3/2\pi$ of (39), reproduces $4\omega^3d^2/3c_0^3$; that prefactor is taken from the derivation and is not itself tested. The remark on Dirac matter is not tested. In the output $\kappa$ is printed as k, $c_0$ as c, and a plus sign after an operator name stands for the dagger.

## Numbers as computed

```
c = 137.035999 a.u.; g = sqrt(4 pi alpha) = 0.302822
1 hartree = 27.211386 eV; 1 bohr = 0.529177 angstrom; 1 a.u. time = 2.418884e-17 s
input omega = 0.0535 hartree = 1.45581 eV
input d = 3.20 e bohr = 1.69337 e angstrom, along z
input xi = 3.0; khat = (2,1,2)/3; cos(theta) = 0.666667
k = 3.904084e-04 1/bohr = 7.377649e-04 1/angstrom
wavelength = 16093.88 bohr = 8516.51 angstrom
theta-hat = (0.596285, 0.298142, -0.745356)
phi-hat = (-0.447214, 0.894427, 0.000000)
shift (1-xi)/4 = -0.5000; (1+xi)/4 = 1.0000; (1-xi)/2 = -1.0000
[atilde,b+] = -1 +0i; [atilde,atilde+] = 0 +0i
{c,cbar+} = 0 +1i; {cbar,c+} = 0 -1i
Q atilde+|0> = (0 -0.000390408i) c+|0>, in 1/bohr
Q cbar+|0> = (0.000390408 +0i) b+|0>, in 1/bohr
Jordan term of cH, atilde+ -> b+: 0.05350 hartree = 1.45581 eV
Gram eigenvalues, 6 states: [-1. -1.  1.  1.  1.  1.]
helicities on ker Q: [-1.  0.  0.  1.] (zeros belong to im Q)
n = 0 quanta: dim = 1, rank Q = 0, cohomology = 1
n = 1 quanta: dim = 6, rank Q = 2, cohomology = 2
n = 2 quanta: dim = 19, rank Q = 8, cohomology = 3
n = 3 quanta: dim = 44, rank Q = 20, cohomology = 4
emitted component a_theta+ = 0 -2.38514i e bohr
emitted component a_phi+ = 0 +0i e bohr
emitted component atilde+ = 0 +0i e bohr
emitted component b+ = 2.13333 +0i e bohr
norm of emitted state = 5.688889 (e bohr)^2; d^2 = 10.2400 (e bohr)^2
k^3 = 5.950553e-11 1/bohr^3
dGamma/dOmega = 5.387719e-11 a.u./sr = 2.227357e+06 1/(s sr)
angular integral of norm = 85.786423 (e bohr)^2 sr
Gamma (quadrature) = 8.124488e-10 a.u.; 4 omega^3 d^2/(3c^3) = 8.124488e-10 a.u.
Gamma = 3.358775e+07 1/s; width = 2.210786e-08 eV; lifetime = 29.7728 ns
```
